# Minimum diffusion-limited time for bottom-only copper filling of a via: a numerical check

```python
"""
Result under test: the minimum time to fill a via by bottom-only growth,
limited by diffusion of cupric ions, is T0 = H^2 / (2 eps D).
H: via depth (um); D: diffusivity (um^2/s); eps = molar volume of copper
times bulk concentration (dimensionless); L: unfilled depth (um).
The independent road is the transient diffusion equation on the shrinking
liquid column, started with uniform concentration. Concentrations in that
solver are divided by the bulk value. A series length ell (um) represents
first-order surface kinetics, ell = D / rate constant.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.special import j1

FARADAY = physical_constants["Faraday constant"][0]


def ideal_time(depth, eps, diff):
    return depth**2 / (2 * eps * diff)


def series_time(depth, ell, eps, diff):
    return (depth**2 + 2 * depth * ell) / (2 * eps * diff)


def transient_fill(depth, eps, diff, ell=0.0, cells=160, last=0.1):
    """Integrate over filled height until only 'last' um stays unfilled.
    Returns time, integral of ion content over height, integral of surface
    concentration over time."""
    h = 1.0 / cells
    eta = np.linspace(0, 1, cells + 1)[1:-1]
    m = cells - 1

    def rhs(filled, y):
        length = depth - filled
        c = y[:m]
        surface = c[0] * ell / (h * length + ell)
        full = np.concatenate(([surface], c, [1.0]))
        gradient = (c[0] - surface) / h
        second = (full[2:] - 2 * c + full[:-2]) / h**2
        first = (full[2:] - full[:-2]) / (2 * h)
        dc = second / (eps * gradient * length) - eta * first / length
        dt = length / (eps * diff * gradient)
        content = length * h * (c.sum() + 0.5 * (1 + surface))
        return np.concatenate((dc, [dt, content, surface * dt]))

    start = np.concatenate((np.ones(m), np.zeros(3)))
    atol = np.concatenate((np.full(m, 1e-9), np.full(3, 1e-6)))
    sol = solve_ivp(rhs, (0, depth - last), start, method="BDF",
                    rtol=1e-8, atol=atol, t_eval=[depth - last])
    assert sol.success
    return sol.y[m:, -1]


def identity_error(depth, eps, diff, result, last=0.1):
    time, content, surface = result
    right = ((depth**2 - last**2) / (2 * eps) + content
             - depth**2 / 2 + diff * surface)
    return (diff * time - right) / depth**2


# Inputs: rough typical values of an acid copper bath
H = 100.0                 # um
radius = 5.0              # um
molar_mass = 63.546       # g/mol
density = 8.96            # g/cm3
copper = 0.9              # mol/L
acid = 1.0                # mol/L
D_cm = 5e-6               # cm2/s
layer = 20.0              # um, external diffusion layer
j_cap = 200.0             # mA/cm2, largest usable current density

omega = molar_mass / density
eps = omega * copper * 1e-3
D = D_cm * 1e8
T0 = ideal_time(H, eps, D)
v0 = eps * D / H
j0 = 2 * FARADAY * D_cm * copper * 1e-3 / (H * 1e-4) * 1e3

# Full transient problem at several depths
depths = np.array([25.0, 50.0, 100.0, 200.0])
runs = [transient_fill(d, eps, D) for d in depths]
times = np.array([r[0] for r in runs])
ideal = ideal_time(depths, eps, D)
exponent = np.polyfit(np.log(depths), np.log(times), 1)[0]
assert abs(exponent - 2) < 1e-3
assert np.all(times < ideal) and np.all(times > (1 - eps) * ideal)
shift = (times[2] / T0 - 1) / eps
# first-order grid error and higher powers of eps set this tolerance; the
# 160-cell grid raises transient / ideal time by about eps/160, so the last
# printed digits of the ratios and of the shift are not converged
assert abs(shift + 0.5) < 0.03
assert abs(identity_error(H, eps, D, runs[2])) < 0.01

# Enlarged eps makes the correction and its bounds easy to violate
eps_big = 0.3
big = transient_fill(H, eps_big, D)
big_ratio = big[0] / ideal_time(H, eps_big, D)
assert 1 - eps_big < big_ratio < 1
assert abs(identity_error(H, eps_big, D, big)) < 0.01
big_slow = transient_fill(H, eps_big, D, ell=layer)
assert abs(identity_error(H, eps_big, D, big_slow)) < 0.01
assert big_slow[0] > big[0]

# Series resistance; stored ions allow a relative difference of order eps
slow = transient_fill(H, eps, D, ell=layer)
T_layer = series_time(H, layer, eps, D)
assert abs(slow[0] / T_layer - 1) < 2 * eps
assert abs(identity_error(H, eps, D, slow)) < 0.01
near = [transient_fill(d, eps, D, ell=layer)[0] for d in (95.0, 105.0)]
layer_exponent = 2 * (H + layer) / (H + 2 * layer)
measured_exponent = np.log(near[1] / near[0]) / np.log(105.0 / 95.0)
assert abs(measured_exponent - layer_exponent) < 0.01

# Spreading above a single mouth: uniform-flux disc under a finite layer
ell_low = radius / 2 * (1 - radius / layer)
spread = 2 * radius * quad(
    lambda k: (j1(k) / k)**2 * np.tanh(k * layer / radius),
    1e-10, 200, limit=500)[0]
assert ell_low < spread < layer
T_low = series_time(H, ell_low, eps, D)

# Current cap, by direct integration of reciprocal speed
v_cap = v0 * j_cap / j0
L_cap = H * j0 / j_cap
T_cap = T0 * (1 + (j0 / j_cap)**2)
T_cap_quad = quad(lambda x: max(x / (eps * D), 1 / v_cap), 0, H,
                  points=[L_cap])[0]
assert 0 < L_cap < H
assert abs(T_cap_quad / T_cap - 1) < 1e-8

# Migration, with sulfuric acid taken as fully dissociated: inert protons and
# sulfate have Boltzmann profiles. In 1 mol/L acid much of the sulfate is
# bisulfate, which raises the flux factor to between about 1.36 and 2.25 for
# dissociation quotients of 1 mol/L and below, and shortens the time further.
proton = 2 * acid
sulfate = copper + acid
phi_s = np.log(proton / (2 * sulfate)) / 3
migration = (copper + sulfate * (1 - np.exp(2 * phi_s))
             + proton * (1 - np.exp(-phi_s))) / copper


def nernst_planck(x, y):
    c, p, a = y
    flux = migration * copper
    field = 2 * flux / (4 * c + p + 4 * a)
    return [flux - 2 * c * field, -p * field, 2 * a * field]


ions = solve_ivp(nernst_planck, (1, 0), [copper, proton, sulfate],
                 rtol=1e-10, atol=1e-12)
assert ions.success and abs(ions.y[0, -1]) < 1e-7
T_migration = T0 / migration

# Walls: ion demand relative to the initial bottom demand
wall_area_ratio = 2 * H / radius
wall_speed_fraction = 0.01
wall_demand = wall_area_ratio * wall_speed_fraction

print(f"Via depth: {H:.0f} um; diameter: {2*radius:.0f} um")
print(f"Copper molar mass: {molar_mass:.3f} g/mol")
print(f"Copper density: {density:.2f} g/cm3")
print(f"Copper molar volume: {omega:.3f} cm3/mol")
print(f"Cupric concentration: {copper:.2f} mol/L")
print(f"Sulfuric acid concentration: {acid:.2f} mol/L")
print(f"Diffusivity: {D_cm:.1e} cm2/s = {D:.0f} um2/s")
print(f"eps = molar volume * concentration: {eps:.6f} (no unit)")
print(f"Ideal minimum time: {T0:.1f} s = {T0/60:.2f} min")
print(f"Initial bottom speed, steady profile: {v0*60:.3f} um/min")
print(f"Mean bottom speed: {H/T0*60:.3f} um/min")
print(f"Initial bottom current density, steady profile: {j0:.1f} mA/cm2")
print(f"Time to fill first half of depth: {0.75*T0/60:.2f} min")
print("Depth (um), ideal time (min), transient solution (min):")
for d, a, b in zip(depths, ideal, times):
    print(f"  {d:.0f}, {a/60:.3f}, {b/60:.3f}")
print(f"Fitted depth exponent, transient: {exponent:.5f} (no unit)")
print(f"Transient / ideal time at 100 um: {times[2]/T0:.5f} (no unit)")
print(f"Relative shift divided by eps: {shift:.3f} (no unit)")
print(f"Lower bound 1-eps, volume of dissolved salt neglected: {1-eps:.5f} (no unit)")
print(f"Test with enlarged eps = {eps_big:.1f}: ratio {big_ratio:.4f}")
print(f"External layer thickness: {layer:.0f} um")
print(f"Time with planar layer: {T_layer/60:.2f} min")
print(f"Increase with planar layer: {100*(T_layer/T0-1):.1f} %")
print(f"Transient solution, same series length: {slow[0]/60:.2f} min")
print(f"Local exponent with this length: {layer_exponent:.3f} (no unit)")
print(f"Least spreading length, single via: {ell_low:.3f} um")
print(f"Least increase, single via: {100*(T_low/T0-1):.2f} %")
print(f"Current cap: {j_cap:.0f} mA/cm2")
print(f"Unfilled depth where cap begins: {L_cap:.1f} um")
print(f"Time with current cap: {T_cap/60:.2f} min")
print(f"Increase from current cap: {100*(T_cap/T0-1):.1f} %")
print(f"Migration flux factor, full dissociation: {migration:.3f} (no unit)")
print(f"Time with migration, full dissociation: {T_migration/60:.2f} min")
print(f"Decrease from migration, full dissociation: {100*(1-T_migration/T0):.1f} %")
print(f"Wall / bottom area ratio: {wall_area_ratio:.0f} (no unit)")
print(f"Assumed wall / initial bottom speed: {100*wall_speed_fraction:.0f} %")
print(f"Wall / initial bottom ion demand: {100*wall_demand:.0f} %")
print(f"Wall speed radius / T0, more than diffusion can feed at full depth: {radius/T0*60:.3f} um/min")
print("tests ok")
```

Output:

```
Via depth: 100 um; diameter: 10 um
Copper molar mass: 63.546 g/mol
Copper density: 8.96 g/cm3
Copper molar volume: 7.092 cm3/mol
Cupric concentration: 0.90 mol/L
Sulfuric acid concentration: 1.00 mol/L
Diffusivity: 5.0e-06 cm2/s = 500 um2/s
eps = molar volume * concentration: 0.006383 (no unit)
Ideal minimum time: 1566.7 s = 26.11 min
Initial bottom speed, steady profile: 1.915 um/min
Mean bottom speed: 3.830 um/min
Initial bottom current density, steady profile: 86.8 mA/cm2
Time to fill first half of depth: 19.58 min
Depth (um), ideal time (min), transient solution (min):
  25, 1.632, 1.627
  50, 6.528, 6.507
  100, 26.111, 26.029
  200, 104.445, 104.116
Fitted depth exponent, transient: 2.00001 (no unit)
Transient / ideal time at 100 um: 0.99686 (no unit)
Relative shift divided by eps: -0.492 (no unit)
Lower bound 1-eps, volume of dissolved salt neglected: 0.99362 (no unit)
Test with enlarged eps = 0.3: ratio 0.8699
External layer thickness: 20 um
Time with planar layer: 36.56 min
Increase with planar layer: 40.0 %
Transient solution, same series length: 36.48 min
Local exponent with this length: 1.714 (no unit)
Least spreading length, single via: 1.875 um
Least increase, single via: 3.75 %
Current cap: 200 mA/cm2
Unfilled depth where cap begins: 43.4 um
Time with current cap: 31.03 min
Increase from current cap: 18.9 %
Migration flux factor, full dissociation: 1.205 (no unit)
Time with migration, full dissociation: 21.67 min
Decrease from migration, full dissociation: 17.0 %
Wall / bottom area ratio: 40 (no unit)
Assumed wall / initial bottom speed: 1 %
Wall / initial bottom ion demand: 40 %
Wall speed radius / T0, more than diffusion can feed at full depth: 0.191 um/min
tests ok
```
